# Why a core constant in a pseudopotential can leave the barrier unchanged: a numerical check

```python
"""Result under test: add a constant C to one element's local pseudopotential
inside its core and rebuild the nonlocal part so that scattering is kept. Then
  E_v - Vs  moves by -C*fs,   E_F - Vm  moves by -C*fm,
  Vs - Vm   moves by C*(fs - fm),
and the barrier E_F - E_v stays. Without the rebuilt nonlocal part it moves.
Vs, Vm: average local potential energy in semiconductor and metal.
fs, fm: fraction of each crystal filled by cores of the changed element.
Model: layered contact, one dimension, Hartree screening of every change.
Element S forms the semiconductor; the metal is a compound of S and M.
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, expit

HA = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10

# Chosen inputs; gap, spacing and barrier are rough silicon carbide values
SPACING, AREA_A2 = 2.5, 8.0           # angstrom, angstrom^2
GAP, BARRIER_N = 3.3, 1.6             # eV
DEPTH_M_EV, BROADENING = 4.0, 0.1     # eV
C_EV = 1.0                            # eV
PS, PM = 16, 24                       # grid points per S and M period
NS, NM = 12, 8                        # number of periods
STEP = SPACING / BOHR / PS
AREA = AREA_A2 / BOHR**2
WIDTH = 0.7                           # bohr, Gaussian well width
KT = BROADENING / HA
CORE = np.arange(-2, 3)               # core sites around an atom
C = C_EV / HA


def fourier_matrix(values):
    n = len(values)
    return np.fft.ifft(values[:, None] * np.fft.fft(np.eye(n), axis=0),
                       axis=0).real


def wave_numbers(n):
    return 2 * np.pi * np.fft.fftfreq(n, STEP)


def kinetic(n):
    return fourier_matrix(wave_numbers(n)**2 / 2)


def coulomb(n):
    k = wave_numbers(n)
    values = np.zeros(n)
    values[1:] = 4 * np.pi / (AREA * k[1:]**2)
    return fourier_matrix(values) / STEP


def wells(n, sites, depth):
    j = np.arange(n)
    out = np.zeros(n)
    for s in sites:
        d = ((j - s + n // 2) % n - n // 2) * STEP
        out -= depth * np.exp(-d**2 / (2 * WIDTH**2))
    return out


def core_mask(n, sites):
    mask = np.zeros(n)
    for s in sites:
        mask[(s + CORE) % n] = 1.0
    return mask


def nonlocal_part(n, sites, c, channels):
    """Separable projectors that cancel c on the reference functions."""
    out = np.zeros((n, n))
    for s in sites:
        idx = (s + CORE) % n
        for fun in channels:
            g = fun / np.linalg.norm(fun)
            out[np.ix_(idx, idx)] -= c * np.outer(g, g)
    return out


def fill(ham, electrons=None, mu=None):
    e, v = np.linalg.eigh(ham)
    if mu is None:
        mu = brentq(lambda m: 2 * expit((m - e) / KT).sum() - electrons,
                    e[0] - 1, e[-1] + 1, xtol=1e-14)
    f = expit((mu - e) / KT)
    return e, v, f, 2 * (v**2) @ f


def response(e, v, f):
    """Change of site occupation per change of site potential, fixed number."""
    active = int((f > 1e-10).sum())
    out = np.zeros((len(e), len(e)))
    for i in range(active):
        diff = e[i] - e
        near = np.abs(diff) < 1e-6
        ratio = np.where(near, -f[i] * (1 - f[i]) / KT,
                         (f[i] - f) / np.where(near, 1.0, diff))
        ratio[active:] *= 2
        out += v[:, i][:, None] * ((v * ratio) @ v.T) * v[:, i][None, :]
    out *= 2
    slope = -2 * f * (1 - f) / KT
    if slope.sum() < -1e-12:
        g = (v**2) @ slope
        out -= np.outer(g, g) / slope.sum()
    return out


def relax(ham, dens0):
    """Self-consistent Hartree potential of the density change (Newton)."""
    n, total = len(dens0), dens0.sum()
    kern = coulomb(n)
    pot = np.zeros(n)
    state = fill(ham, total)
    res = kern @ (state[3] - dens0)
    for _ in range(40):
        if np.abs(res).max() < 1e-7:
            return pot, state[0]
        jac = np.eye(n) - kern @ response(*state[:3])
        move = np.linalg.solve(jac, res)
        t = 1.0
        while True:
            trial = pot + t * move
            new = fill(ham + np.diag(trial), total)
            new_res = kern @ (new[3] - dens0) - trial
            if np.linalg.norm(new_res) < np.linalg.norm(res) or t < 0.1:
                break
            t /= 2
        pot, state, res = trial, new, new_res
    raise AssertionError("screening did not converge")


# Semiconductor: depth of the S well from the chosen gap
def small_ring_gap(depth):
    n = 2 * PS
    e = np.linalg.eigvalsh(kinetic(n) + np.diag(wells(n, [0, PS], depth)))
    return e[2] - e[1]


DEPTH_S = brentq(lambda d: small_ring_gap(d) - GAP / HA, 0.05, 0.8)
DEPTH_M = DEPTH_M_EV / HA

# Reference functions of atom S at energy zero, even and odd about the atom
def reference(start):
    sol = solve_ivp(lambda z, y: [y[1], -2 * DEPTH_S
                                  * np.exp(-z**2 / (2 * WIDTH**2)) * y[0]],
                    (0, 2 * STEP), start, t_eval=[0, STEP, 2 * STEP],
                    rtol=1e-10, atol=1e-12)
    return sol.y[0]


r_even, r_odd = reference([1.0, 0.0]), reference([0.0, 1.0])
EVEN = np.concatenate([r_even[:0:-1], r_even])
ODD = np.concatenate([-r_odd[:0:-1], r_odd])

# Bulk rings and supercell, unmodified
n_s, n_m = NS * PS, NM * PM
n_x = n_s + n_m
s_in_s = [PS * i for i in range(NS)]
s_in_m = [PM * j for j in range(NM)]
m_in_m = [PM * j + PM // 2 for j in range(NM)]
s_in_x = ([PM * j for j in range(1, NM)]
          + [(n_m + PS * i) % n_x for i in range(NS + 1)])
v_s = wells(n_s, s_in_s, DEPTH_S)
v_m = wells(n_m, s_in_m, DEPTH_S) + wells(n_m, m_in_m, DEPTH_M)
t_s, t_m, t_x = kinetic(n_s), kinetic(n_m), kinetic(n_x)
TOP = NS - 1                          # valence top: two electrons per period
FERMI = 3 * NM // 2 - 1               # half-filled pair: three per period
start_s = fill(t_s + np.diag(v_s), 2 * NS)
start_m = fill(t_m + np.diag(v_m), 3 * NM)
assert abs(start_m[0][FERMI + 1] - start_m[0][FERMI]) < 1e-6
fermi_level = start_s[0][TOP] + (GAP - BARRIER_N) / HA
offset = fermi_level - start_m[0][FERMI]
mid_m, mid_s = n_m // 2, n_m + n_s // 2
dist = np.abs((np.arange(n_x) - mid_m + n_x // 2) % n_x - n_x // 2) * STEP
v_x = (wells(n_x, s_in_x, DEPTH_S) + wells(n_x, m_in_m, DEPTH_M)
       + offset * 0.5 * erfc(dist - n_m * STEP / 2))
start_x = fill(t_x + np.diag(v_x), mu=fermi_level)


def bulk(t, v, sites, dens0, c, channels):
    n = len(v)
    local = v + c * core_mask(n, sites)
    ham = t + np.diag(local) + nonlocal_part(n, sites, c, channels)
    pot, e = relax(ham, dens0)
    return e - (local + pot).mean()


def contact(c, channels):
    """All barrier pieces in eV, and the barrier without any average."""
    e_s = bulk(t_s, v_s, s_in_s, start_s[3], c, channels)
    e_m = bulk(t_m, v_m, s_in_m, start_m[3], c, channels)
    local = v_x + c * core_mask(n_x, s_in_x)
    ham = t_x + np.diag(local) + nonlocal_part(n_x, s_in_x, c, channels)
    pot, _ = relax(ham, start_x[3])
    total = local + pot
    cell_s = total[mid_s - PS // 2: mid_s + PS // 2]
    cell_m = total[mid_m - PM // 2: mid_m + PM // 2]
    lineup = cell_s.mean() - cell_m.mean()
    ring_s = np.tile(np.roll(cell_s, -PS // 2), NS)
    ring_m = np.tile(np.roll(cell_m, -PM // 2), NM)
    d_s = np.linalg.eigvalsh(t_s + np.diag(ring_s)
                             + nonlocal_part(n_s, s_in_s, c, channels))
    d_m = np.linalg.eigvalsh(t_m + np.diag(ring_m)
                             + nonlocal_part(n_m, s_in_m, c, channels))
    out = dict(ev=e_s[TOP], ef=e_m[FERMI], lineup=lineup,
               gap=e_s[TOP + 1] - e_s[TOP],
               p=e_m[FERMI] - e_s[TOP] - lineup,
               direct=d_m[FERMI] - d_s[TOP])
    out["n"] = out["gap"] - out["p"]
    return {key: val * HA for key, val in out.items()}


old = contact(0.0, [])
new = contact(C, [EVEN, ODD])
bare = contact(C, [])
half = bulk(t_s, v_s, s_in_s, start_s[3], C, [EVEN])
half_gap = (half[TOP + 1] - half[TOP]) * HA
fs, fm = len(CORE) / PS, len(CORE) / PM

# Compensated change: each piece moves as predicted, the barrier does not
TOL = 0.005   # eV; separable projectors cancel C only approximately
move = {key: new[key] - old[key] for key in old}
assert abs(move["ev"] + C_EV * fs) < TOL
assert abs(move["ef"] + C_EV * fm) < TOL
assert abs(move["lineup"] - C_EV * (fs - fm)) < TOL
assert abs(move["p"]) < TOL and abs(move["n"]) < TOL
assert abs(new["direct"] - new["p"]) < TOL

# One channel left out, and no compensation at all
assert abs(half_gap - old["gap"]) > 5 * abs(move["gap"])
bare_move = {key: bare[key] - old[key] for key in old}
assert max(abs(bare_move["p"]), abs(bare_move["n"])) > 0.1

# First-order law at frozen screening: eigenvalue slope equals core weight
tiny = 0.01 / HA
mask_s = core_mask(n_s, s_in_s)
e_plus = np.linalg.eigvalsh(t_s + np.diag(v_s + tiny * mask_s))
e_minus = np.linalg.eigvalsh(t_s + np.diag(v_s - tiny * mask_s))
slopes = (e_plus - e_minus)[[TOP, TOP + 1]] / (2 * tiny)
weights = (mask_s @ start_s[1]**2)[[TOP, TOP + 1]]
assert np.allclose(slopes, weights, atol=1e-3)

# Mixed use of old and new pieces
mixed_one = old["ef"] - new["ev"] - old["lineup"] - old["p"]
mixed_two = new["ef"] - new["ev"] - old["lineup"] - old["p"]
assert abs(mixed_one - C_EV * fs) < TOL
assert abs(mixed_two - C_EV * (fs - fm)) < 2 * TOL

# Three dimensions: four cores in a cubic cell, grid average against volumes
CUBE, RADIUS, GRID = 4.36, 0.8, 96    # angstrom, angstrom, points per edge
x = np.arange(GRID) / GRID
inside = 0
for site in ([0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]):
    d2 = [((x - s + 0.5) % 1 - 0.5)**2 for s in site]
    r2 = d2[0][:, None, None] + d2[1][None, :, None] + d2[2][None, None, :]
    inside += np.count_nonzero(r2 * CUBE**2 < RADIUS**2)
f3_grid = inside / GRID**3
f3 = 4 * (4 * np.pi / 3) * RADIUS**3 / CUBE**3
assert abs(f3_grid / f3 - 1) < 0.02   # sharp sphere on a finite grid

# Effects outside the flat-band model, rough silicon carbide parameters
DOPING, EPS_R, MASS, TEMP = 1e16, 10.0, 0.4, 300.0
eps, dop, mass = EPS_R * sc.epsilon_0, DOPING * 1e6, MASS * sc.m_e
kt = sc.k * TEMP / sc.e
n_c = 2 * (mass * sc.k * TEMP / (2 * np.pi * sc.hbar**2))**1.5
bend = old["n"] - kt * np.log(n_c / dop)
field = np.sqrt(2 * sc.e * dop * bend / eps)
image = np.sqrt(sc.e * field / (4 * np.pi * eps))
tunnel = sc.hbar / 2 * np.sqrt(dop / (mass * eps))
slab = NS * SPACING
slab_bend = field * slab * 1e-10

print(f"layer spacing of S: {SPACING:.2f} angstrom")
print(f"metal period: {SPACING * PM / PS:.2f} angstrom")
print(f"area per chain: {AREA_A2:.1f} angstrom^2")
print(f"well depths S, M: {DEPTH_S * HA:.3f}, {DEPTH_M_EV:.3f} eV")
print(f"well width parameter: {WIDTH * BOHR:.3f} angstrom")
print(f"occupation broadening: {BROADENING:.2f} eV")
print(f"core radius: {len(CORE) * STEP * BOHR / 2:.3f} angstrom")
print(f"supercell periods S, M: {NS}, {NM}")
print(f"added constant C: {C_EV:.2f} eV")
print(f"core fractions fs, fm: {fs:.4f}, {fm:.4f}")
for name, r in (("original", old), ("compensated", new),
                ("uncompensated", bare)):
    print(f"{name}: E_v-Vs {r['ev']:.4f}, E_F-Vm {r['ef']:.4f} eV")
    print(f"{name}: lineup Vs-Vm {r['lineup']:.4f}, gap {r['gap']:.4f} eV")
    print(f"{name}: barriers p {r['p']:.4f}, n {r['n']:.4f} eV")
    print(f"{name}: p barrier without averages {r['direct']:.4f} eV")
print(f"predicted shift of E_v-Vs: {-C_EV * fs:.4f} eV")
print(f"computed shift of E_v-Vs: {move['ev']:.4f} eV")
print(f"predicted shift of E_F-Vm: {-C_EV * fm:.4f} eV")
print(f"computed shift of E_F-Vm: {move['ef']:.4f} eV")
print(f"predicted shift of lineup: {C_EV * (fs - fm):.4f} eV")
print(f"computed shift of lineup: {move['lineup']:.4f} eV")
print(f"compensated change of p barrier: {move['p']:.6f} eV")
print(f"compensated change of n barrier: {move['n']:.6f} eV")
print(f"compensated change of gap: {move['gap']:.6f} eV")
print(f"even channel only, change of gap: {half_gap - old['gap']:.4f} eV")
print(f"uncompensated change of p barrier: {bare_move['p']:.4f} eV")
print(f"uncompensated change of n barrier: {bare_move['n']:.4f} eV")
print(f"uncompensated change of gap: {bare_move['gap']:.4f} eV")
print(f"core weights, E_v and E_c: {weights[0]:.4f}, {weights[1]:.4f}")
print(f"eigenvalue slopes, same: {slopes[0]:.4f}, {slopes[1]:.4f}")
print(f"error, only S bulk new: {mixed_one:.4f} eV")
print(f"error, both bulks new, interface old: {mixed_two:.4f} eV")
print(f"3D cube edge, core radius: {CUBE:.2f}, {RADIUS:.2f} angstrom")
print(f"3D core fraction, formula and grid: {f3:.4f}, {f3_grid:.4f}")
print(f"3D shift of average for this C: {C_EV * f3:.4f} eV")
print(f"doping {DOPING:.0e} cm^-3, temperature {TEMP:.0f} K")
print(f"rough permittivity {EPS_R:.0f}, rough mass {MASS:.1f} m_e")
print(f"band bending {bend:.3f} eV, field {field * 1e-8:.4f} MV/cm")
print(f"image-force lowering: {image:.4f} eV")
print(f"tunnelling energy {tunnel:.5f} eV, thermal {kt:.4f} eV")
print(f"bending across {slab:.0f} angstrom slab: {slab_bend:.4f} eV")
print("no test failed")
```

It prints:

```
layer spacing of S: 2.50 angstrom
metal period: 3.75 angstrom
area per chain: 8.0 angstrom^2
well depths S, M: 6.735, 4.000 eV
well width parameter: 0.370 angstrom
occupation broadening: 0.10 eV
core radius: 0.391 angstrom
supercell periods S, M: 12, 8
added constant C: 1.00 eV
core fractions fs, fm: 0.3125, 0.2083
original: E_v-Vs 4.3070, E_F-Vm 5.9216 eV
original: lineup Vs-Vm -0.0854, gap 3.3000 eV
original: barriers p 1.7000, n 1.6000 eV
original: p barrier without averages 1.7000 eV
compensated: E_v-Vs 3.9946, E_F-Vm 5.7133 eV
compensated: lineup Vs-Vm 0.0188, gap 3.2999 eV
compensated: barriers p 1.6999, n 1.5999 eV
compensated: p barrier without averages 1.6999 eV
uncompensated: E_v-Vs 4.5372, E_F-Vm 5.9314 eV
uncompensated: lineup Vs-Vm -0.0670, gap 2.8705 eV
uncompensated: barriers p 1.4612, n 1.4094 eV
uncompensated: p barrier without averages 1.4614 eV
predicted shift of E_v-Vs: -0.3125 eV
computed shift of E_v-Vs: -0.3124 eV
predicted shift of E_F-Vm: -0.2083 eV
computed shift of E_F-Vm: -0.2083 eV
predicted shift of lineup: 0.1042 eV
computed shift of lineup: 0.1042 eV
compensated change of p barrier: -0.000055 eV
compensated change of n barrier: -0.000082 eV
compensated change of gap: -0.000137 eV
even channel only, change of gap: 0.0494 eV
uncompensated change of p barrier: -0.2388 eV
uncompensated change of n barrier: -0.1906 eV
uncompensated change of gap: -0.4295 eV
core weights, E_v and E_c: 0.6144, 0.0530
eigenvalue slopes, same: 0.6144, 0.0530
error, only S bulk new: 0.3124 eV
error, both bulks new, interface old: 0.1041 eV
3D cube edge, core radius: 4.36, 0.80 angstrom
3D core fraction, formula and grid: 0.1035, 0.1039
3D shift of average for this C: 0.1035 eV
doping 1e+16 cm^-3, temperature 300 K
rough permittivity 10, rough mass 0.4 m_e
band bending 1.433 eV, field 0.0720 MV/cm
image-force lowering: 0.0322 eV
tunnelling energy 0.00093 eV, thermal 0.0259 eV
bending across 30 angstrom slab: 0.0216 eV
no test failed
```
